# Piezoelectric acoustic-phonon mobility and its inverse square-root temperature law: a numerical check

```python
"""
Result under test: nondegenerate 3D mobility limited by unscreened piezoelectric
acoustic phonons in equipartition,
    mu = 16 sqrt(2 pi) hbar^2 eps / (3 e K^2 m^(3/2) (kT)^(1/2)),
where m is the band mass, eps the static clamped permittivity, and
K^2 = e_pz^2/(eps rho v^2) the coupling with stiffened sound speed v.
All quantities are SI unless a printed label says otherwise.
Example: electrons in wurtzite AlN, with rough typical material constants.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

e, hbar, kB = const.e, const.hbar, const.k
pi = np.pi

# Rough typical AlN constants
mass_ratio, eps_static, eps_high = 0.30, 9.0, 4.5
c11, c13, c33, c44 = 400e9, 100e9, 390e9, 120e9      # Pa
e15, e31, e33 = -0.4, -0.6, 1.5                      # C/m^2
density = 3250.0                                     # kg/m^3
optical_energy = 0.11 * e                            # J
deformation = 9.0 * e                                # J
n_electron = 1e20                                    # m^-3
m = mass_ratio * const.m_e
eps = eps_static * const.epsilon_0
T_main = 100.0


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def formula_mobility(T, K2):
    return 16 * np.sqrt(2 * pi) * hbar**2 * eps / (
        3 * e * K2 * m**1.5 * np.sqrt(kB * T))


# --- Thermal potential spectrum of a discrete piezoelectric chain
def chain_spectrum_error():
    sites, stiff, piezo, perm, kT = 200, 1.0, 0.7, 1.3, 0.9
    grad = np.roll(np.eye(sites), 1, axis=1) - np.eye(sites)
    lap = grad.T @ grad
    # Poisson equation: div(-perm grad(phi) + piezo strain) = 0
    to_phi = np.linalg.pinv(perm * lap, rcond=1e-10) @ (piezo * lap)
    hessian = stiff * lap + perm * to_phi.T @ lap @ to_phi
    cov = kT * to_phi @ np.linalg.pinv(hessian, rcond=1e-10) @ to_phi.T
    q = 2 * pi / sites
    wave = np.exp(1j * q * np.arange(sites)) / np.sqrt(sites)
    measured = (wave.conj() @ cov @ wave).real
    K2 = piezo**2 / (perm * (stiff + piezo**2 / perm))
    return measured / (kT * K2 / (perm * q**2)) - 1


assert abs(chain_spectrum_error()) < 1e-3   # lattice error is of order q^2/12


# --- Coupling of wurtzite, direction given by cosine to the c axis
def wurtzite_parts(c):
    s = np.sqrt(1 - c * c)
    h = np.array([s * c * (e15 + e31), e15 * s * s + e33 * c * c])
    off = (c13 + c44) * s * c
    bare = np.array([[c11 * s * s + c44 * c * c, off],
                     [off, c44 * s * s + c33 * c * c]])
    return h, bare


def coupling(c):
    h, bare = wurtzite_parts(c)
    rho_v2, modes = np.linalg.eigh(bare + np.outer(h, h) / eps)
    return np.sum((h @ modes)**2 / (eps * rho_v2))


for c in (0.0, 0.3, 0.7, 1.0):
    h, bare = wurtzite_parts(c)
    x = h @ np.linalg.solve(bare, h) / eps
    assert abs(coupling(c) - x / (1 + x)) < 1e-12


def sphere_average(f, nodes=40):
    c, w = gauss(-1, 1, nodes)
    return 0.5 * sum(wi * f(ci) for ci, wi in zip(c, w))


K2_mean = sphere_average(coupling)
K2_mesh_shift = abs(sphere_average(coupling, 20) / K2_mean - 1)
assert K2_mesh_shift < 1e-5


def effective_coupling(axis, n_functions):
    """Elastic Boltzmann equation on the sphere, variational basis."""
    A = np.zeros((n_functions, n_functions))
    cb, wb = gauss(0, 1, 24)
    B, psi = np.meshgrid(cb, 2 * pi * np.arange(32) / 32, indexing="ij")
    side = np.sqrt(1 - B * B)
    components = [2] if axis == "c" else [0, 1]
    for c, wc in zip(*gauss(-1, 1, 40)):
        s = np.sqrt(1 - c * c)
        k = np.array([B * s + side * np.cos(psi) * c, side * np.sin(psi),
                      B * c - side * np.cos(psi) * s])
        k_new = k - 2 * B * np.array([s, 0, c])[:, None, None]
        for j in components:
            d = np.array([k[j] * k[2]**(2 * a) - k_new[j] * k_new[2]**(2 * a)
                          for a in range(n_functions)])
            form = np.einsum("aij,bij,ij->ab", d, d, wb[:, None] / B) / 64
            A += 0.5 * wc * coupling(c) * form / len(components)
    a = np.arange(n_functions)
    b = 1 / (2 * a + 3)
    if axis != "c":
        b = 0.5 * (1 / (2 * a + 1) - 1 / (2 * a + 3))
    return 1 / (3 * b @ np.linalg.solve(A, b))


K2_c, K2_a = effective_coupling("c", 1), effective_coupling("a", 1)
assert abs(K2_c / (3 * sphere_average(lambda c: c*c*coupling(c))) - 1) < 1e-9
assert abs(K2_a / (1.5 * sphere_average(
    lambda c: (1 - c*c) * coupling(c))) - 1) < 1e-9
assert abs((2 * K2_a + K2_c) / (3 * K2_mean) - 1) < 1e-9
basis_gain = {}
for axis, first in (("c", K2_c), ("a", K2_a)):
    three, four = effective_coupling(axis, 3), effective_coupling(axis, 4)
    assert three <= first * (1 + 1e-10) and abs(four / three - 1) < 2e-3
    basis_gain[axis] = first / four - 1


# --- Golden rule for elastic scattering from a potential-energy spectrum
def momentum_rate(k, spectrum):
    t, w = gauss(0, 1, 100)
    u, du = t**3, 3 * t**2 * w                       # u = sin(angle/2)
    one_minus_cos, dcos = 2 * u**2, 4 * u * du
    return m * k / (2 * pi * hbar**3) * np.sum(
        spectrum(2 * k * u) * one_minus_cos * dcos)


def elastic_mobility(T, spectrum):
    x, w = gauss(0, 7, 120)
    k = x * np.sqrt(2 * m * kB * T) / hbar
    tau = np.array([1 / momentum_rate(ki, spectrum) for ki in k])
    weight = w * x**4 * np.exp(-x * x)
    return e / m * np.sum(weight * tau) / np.sum(weight)


def piezo_spectrum(T, screening=0.0):
    return lambda q: (e**2 * K2_mean * kB * T / (eps * q**2)
                      * (q**2 / (q**2 + screening**2))**2)


def deformation_mobility(T):
    return elastic_mobility(
        T, lambda q: deformation**2 * kB * T / c33 + 0 * q)


temps = (100.0, 200.0, 300.0)
golden = [elastic_mobility(T, piezo_spectrum(T)) for T in temps]
for T, value in zip(temps, golden):
    assert abs(value / formula_mobility(T, K2_mean) - 1) < 1e-6
slope_elastic = np.log(golden[2] / golden[0]) / np.log(3)
assert abs(slope_elastic + 0.5) < 1e-6
slope_def = np.log(deformation_mobility(300.) / deformation_mobility(100.)) \
    / np.log(3)
assert abs(slope_def + 1.5) < 1e-6

kT = kB * T_main
k_thermal = np.sqrt(2 * m * kT) / hbar
tau_thermal = 2 * pi * eps * hbar**3 * k_thermal / (e**2 * K2_mean * kT * m)
assert abs(tau_thermal * momentum_rate(k_thermal, piezo_spectrum(T_main))
           - 1) < 1e-9

# Total rate over momentum rate, with small-angle cutoff q_min/k
ratios = []
for cutoff in (1e-1, 1e-2, 1e-3):
    angle = 2 * np.arcsin(cutoff / 2)
    # logarithmic angle variable resolves the small-angle region
    total = quad(lambda z: np.exp(z) * np.sin(np.exp(z))
                 / (2 * (1 - np.cos(np.exp(z)))), np.log(angle), np.log(pi))[0]
    ratios.append(total)
    assert abs(total - np.log(2 / cutoff)) < 1e-6


# --- Boltzmann equation with phonon energy exchange and Bose occupation
def inelastic_factor(s, n_functions=5):
    """Mobility over the formula; s = sound speed / sqrt(kT/(2m))."""
    powers = np.arange(n_functions)
    A, b = np.zeros((n_functions, n_functions)), np.zeros(n_functions)
    for a0, a1 in ((0, s / 2), (s / 2, 7.0)):
        for k, wk in zip(*gauss(a0, a1, 100)):
            y, wy = gauss(max(0.0, s - 2 * k), s + 2 * k, 60)
            k_new = np.sqrt(k * k + s * y)
            dot = k * k + 0.5 * (s * y - y * y)
            g = k**powers[:, None] * np.ones_like(y)
            g_new = k_new**powers[:, None]
            rate = wy * s / (2 * k * np.expm1(s * y))
            cross = (g * (rate * dot)) @ g_new.T
            form = (g * (rate * k * k)) @ g.T \
                + (g_new * (rate * k_new**2)) @ g_new.T - cross - cross.T
            weight = wk * 4 / np.sqrt(pi) * k * k * np.exp(-k * k)
            A += weight * form / 3
            b += weight * k**(2.0 + powers) / 3
    return b @ np.linalg.solve(A, b) / (4 / (3 * np.sqrt(pi)))


sound = np.sqrt((c33 + e33**2 / eps) / density)
s_of = lambda T: sound * np.sqrt(2 * m / (kB * T))
assert abs(inelastic_factor(0.02) - 1) < 2e-3
factor = {T: inelastic_factor(s_of(T)) for T in temps}
inelastic_shift = abs(inelastic_factor(s_of(T_main), 4) / factor[100.] - 1)
assert inelastic_shift < 2e-3
assert abs(factor[300.] - 1) < abs(factor[100.] - 1) < 0.1
slope_inelastic = -0.5 + np.log(factor[300.] / factor[100.]) / np.log(3)
assert abs(slope_inelastic + 0.5) < 0.05

# --- Polar optical phonons: full ladder of energies E0 + n*optical_energy
omega = optical_energy / hbar
inv_eps_polar = (1 / eps_high - 1 / eps_static) / const.epsilon_0
alpha = e**2 * inv_eps_polar / (4 * pi * hbar) * np.sqrt(
    m / (2 * optical_energy))


def polar_mobility(T):
    w, rungs = optical_energy / (kB * T), 8
    N = 1 / np.expm1(w)
    P = e**2 * omega * m * inv_eps_polar / (
        4 * pi * hbar * np.sqrt(2 * m * kB * T))
    total = 0.0
    for E0, weight in zip(*gauss(0, w, 80)):
        E = E0 + w * np.arange(rungs)
        k = np.sqrt(E)
        M = np.zeros((rungs, rungs))
        for i in range(rungs - 1):
            I0 = np.log((k[i+1] + k[i]) / (k[i+1] - k[i]))
            I1 = 0.5 * (E[i] + E[i+1]) * I0 - k[i] * k[i+1]
            M[i, i] += P * N * I0 / k[i]
            M[i, i+1] -= P * N * I1 / (k[i] * E[i])
            M[i+1, i+1] += P * (N + 1) * I0 / k[i+1]
            M[i+1, i] -= P * (N + 1) * I1 / (k[i+1] * E[i+1])
        g = np.linalg.solve(M, np.ones(rungs))
        total += weight * np.sum(2 / np.sqrt(pi) * E**1.5 * np.exp(-E) * g)
    return 2 * e / m * total / 3


cold = optical_energy / (60 * kB)
assert abs(polar_mobility(cold) * 2 * alpha * omega * m
           / (e * np.expm1(60.0)) - 1) < 0.04   # correction of order kT/energy
T_cross = brentq(lambda T: polar_mobility(T) - formula_mobility(T, K2_mean),
                 120, 700)

# --- Further neglected effects at the main temperature
mu = formula_mobility(T_main, K2_mean)
q_screen = np.sqrt(n_electron * e**2 / (eps * kT))
screen_factor = elastic_mobility(T_main, piezo_spectrum(T_main, q_screen)) / mu
assert 1 < screen_factor < 1.1
Nc = 2 * (m * kT / (2 * pi * hbar**2))**1.5
N_ref = 1e21
mu_imp = elastic_mobility(T_main, lambda q: N_ref * (e**2 / eps)**2
                          / (q**2 + q_screen**2)**2)
N_equal = N_ref * mu_imp / mu


def polaron_energy(p):
    return -alpha / pi * quad(lambda q: np.arctanh(
        2 * p * q / (1 + q * q)) / (p * q), 0, np.inf, epsabs=1e-12)[0]


mass_drop = (-alpha - polaron_energy(0.05)) / 0.05**2
assert abs(mass_drop / (alpha / 6) - 1) < 0.01
polaron_factor = (1 - mass_drop)**1.5

cm2 = 1e4
print("AlN, rough typical constants; main temperature", T_main, "K")
print(f"band mass {mass_ratio:.2f} m_e; static, high-frequency permittivity "
      f"{eps_static:.1f}, {eps_high:.1f}")
print(f"c11 c13 c33 c44 = {c11/1e9:.0f} {c13/1e9:.0f} {c33/1e9:.0f} "
      f"{c44/1e9:.0f} GPa; mass density {density:.0f} kg/m^3")
print(f"e15 e31 e33 = {e15:.1f} {e31:.1f} {e33:.1f} C/m^2")
print(f"optical phonon {optical_energy/e:.2f} eV; deformation potential "
      f"{deformation/e:.1f} eV")
print(f"electron density {n_electron/1e6:.1e} cm^-3")
print(f"K^2 along c, at 45 deg, across c: {coupling(1.0):.4f} "
      f"{coupling(np.sqrt(0.5)):.4f} {coupling(0.0):.4f}")
print(f"K^2 spherical mean {K2_mean:.5f}; relative shift on halving mesh "
      f"{K2_mesh_shift:.1e}")
print(f"transport K^2 along c {K2_c:.5f}, across c {K2_a:.5f}")
print(f"thermal energy {kT/e*1e3:.3f} meV")
print(f"thermal wavevector sqrt(2mkT)/hbar {k_thermal/1e9:.4f} nm^-1")
print(f"momentum relaxation time at E=kT {tau_thermal*1e12:.4f} ps")
print(f"averaged relaxation time {mu*m/e*1e12:.4f} ps")
print(f"MAIN mobility {mu*cm2:.1f} cm^2/Vs = {mu:.5f} m^2/Vs")
print(f"mobility along c {formula_mobility(T_main,K2_c)*cm2:.1f}, across c "
      f"{formula_mobility(T_main,K2_a)*cm2:.1f} cm^2/Vs")
print(f"gain from larger angular basis: along c {100*basis_gain['c']:.3f} %, "
      f"across c {100*basis_gain['a']:.3f} %")
print("T (K): piezoelectric, deformation, polar optical mobility (cm^2/Vs)")
for T in temps:
    print(f"  {T:.0f}: {formula_mobility(T,K2_mean)*cm2:.1f}, "
          f"{deformation_mobility(T)*cm2:.0f}, {polar_mobility(T)*cm2:.4g}")
print(f"temperature exponent, elastic golden rule {slope_elastic:.5f}")
print(f"temperature exponent, deformation potential {slope_def:.5f}")
print(f"exponent 100-300 K with energy exchange {slope_inelastic:.4f}")
print("total/momentum rate for q_min/k = 0.1, 0.01, 0.001: "
      + ", ".join(f"{r:.3f}" for r in ratios))
print(f"stiffened longitudinal sound speed along c {sound/1e3:.2f} km/s")
print(f"phonon energy at q=2k_thermal over kT {2*s_of(T_main):.3f}")
print("mobility factor from energy exchange at 100, 200, 300 K: "
      + ", ".join(f"{factor[T]:.4f}" for T in temps))
print(f"relative shift of that factor with basis size {inelastic_shift:.1e}")
print(f"screening length {1e9/q_screen:.1f} nm; mobility factor from "
      f"screening {screen_factor:.5f}")
print(f"degeneracy measure n/Nc {n_electron/Nc:.2e}")
print(f"collision broadening hbar/(tau kT) {hbar/(tau_thermal*kT):.3f}")
print(f"polaron coupling alpha {alpha:.3f}; mobility factor from polaron mass "
      f"{polaron_factor:.3f}")
print(f"polar optical equals piezoelectric mobility at {T_cross:.0f} K")
print(f"ionized impurity density giving equal mobility {N_equal/1e6:.2e} cm^-3")
print(f"field where drift speed equals sound speed {sound/mu/100:.0f} V/cm")
print("verified")
```

Running it gives:

```
AlN, rough typical constants; main temperature 100.0 K
band mass 0.30 m_e; static, high-frequency permittivity 9.0, 4.5
c11 c13 c33 c44 = 400 100 390 120 GPa; mass density 3250 kg/m^3
e15 e31 e33 = -0.4 -0.6 1.5 C/m^2
optical phonon 0.11 eV; deformation potential 9.0 eV
electron density 1.0e+14 cm^-3
K^2 along c, at 45 deg, across c: 0.0675 0.0449 0.0165
K^2 spherical mean 0.03024; relative shift on halving mesh 5.0e-12
transport K^2 along c 0.05282, across c 0.01895
thermal energy 8.617 meV
thermal wavevector sqrt(2mkT)/hbar 0.2605 nm^-1
momentum relaxation time at E=kT 0.5223 ps
averaged relaxation time 0.7858 ps
MAIN mobility 4606.7 cm^2/Vs = 0.46067 m^2/Vs
mobility along c 2637.3, across c 7351.6 cm^2/Vs
gain from larger angular basis: along c 1.507 %, across c 1.329 %
T (K): piezoelectric, deformation, polar optical mobility (cm^2/Vs)
  100: 4606.7, 31011, 1.008e+07
  200: 3257.5, 10964, 1.802e+04
  300: 2659.7, 5968, 2047
temperature exponent, elastic golden rule -0.50000
temperature exponent, deformation potential -1.50000
exponent 100-300 K with energy exchange -0.5041
total/momentum rate for q_min/k = 0.1, 0.01, 0.001: 2.996, 5.298, 7.601
stiffened longitudinal sound speed along c 11.34 km/s
phonon energy at q=2k_thermal over kT 0.451
mobility factor from energy exchange at 100, 200, 300 K: 1.0067, 1.0033, 1.0022
relative shift of that factor with basis size 2.2e-06
screening length 207.0 nm; mobility factor from screening 1.00080
degeneracy measure n/Nc 1.26e-04
collision broadening hbar/(tau kT) 0.146
polaron coupling alpha 0.677; mobility factor from polaron mass 0.835
polar optical equals piezoelectric mobility at 282 K
ionized impurity density giving equal mobility 1.10e+16 cm^-3
field where drift speed equals sound speed 246 V/cm
verified
```
